\paragraph{What the rates mean.}
Let $f_n(t)$ be the number density of clusters of $n$ oxygen atoms in a silicon crystal. A cluster gains one interstitial oxygen atom at the rate $g_n$ and loses one at the rate $d_n$, and no other process changes its size. The temperature $T$ and the interstitial oxygen concentration are held fixed, and the rates are positive and independent of time. With $J_n$ the net flux from size $n$ to size $n+1$, the rate equations are
\begin{equation}
\dot f_n=J_{n-1}-J_n,\qquad J_n=g_nf_n-d_{n+1}f_{n+1}.
\label{eq:rate}
\end{equation}
Except where stated otherwise, the rates are uniform, $g_n=g$ and $d_n=d$, with $g\neq d$. The \emph{slope} of a distribution means the change of $\ln f$ per added atom. Setting $J_n=0$ gives
\begin{equation}
\frac{f_{n+1}}{f_n}=\frac{g}{d}=e^{X},\qquad X=\ln\frac{g}{d},
\label{eq:X}
\end{equation}
so the zero-flux slope of the rate equations is $X$. By detailed balance this distribution is proportional to $\exp(-G_n/k_BT)$, where $G_n$ is the free energy of forming a cluster from $n$ dissolved atoms at the given concentration. Hence $X=-\Delta G/k_BT$ with $\Delta G=G_{n+1}-G_n$. A negative $X$ means $d>g$: the clusters shrink on average.

\paragraph{Where the drift and the diffusion come from.}
Treat $n$ as continuous, and let $f$ equal its Taylor series over one step in either direction. Equation~\eqref{eq:rate} becomes
\begin{equation}
\partial_tf=g\,[f(n-1)-f(n)]+d\,[f(n+1)-f(n)]
=\sum_{k=1}^{\infty}\frac{d+(-1)^kg}{k!}\,\partial_n^kf .
\end{equation}
Keeping the terms $k=1$ and $k=2$ gives the truncated Fokker--Planck equation
\begin{equation}
\partial_tf=-\partial_nj,\qquad j=Af-B\,\partial_nf,\qquad A=g-d,\qquad B=\frac{g+d}{2}.
\label{eq:fp}
\end{equation}
Its flux $j$ vanishes when $\partial_n\ln f$ equals $A/B$. Dividing numerator and denominator by $\sqrt{gd}$ expresses this slope through $X$:
\begin{equation}
s=\frac{A}{B}=2\,\frac{g-d}{g+d}
=2\,\frac{e^{X/2}-e^{-X/2}}{e^{X/2}+e^{-X/2}}=2\tanh\frac{X}{2}.
\label{eq:s}
\end{equation}
Both $X$ and $s$ depend on the ratio of the rates and not on their common scale, and they have the same sign.

\paragraph{Two sizes are enough.}
A slope needs one link between sizes, so the smallest model has two sizes, $m$ and $m+1$. Close the links to all other sizes, and let $p_0$ and $p_1$ be the fractions of the clusters that have the smaller and the larger size. Then
\begin{equation}
\dot p_0=-gp_0+dp_1,\qquad \dot p_1=gp_0-dp_1 .
\end{equation}
The rate matrix has the eigenvalues $0$ and $-(g+d)$. Substituting $p_0=1-p_1$ and integrating gives
\begin{equation}
p_1(t)=\bar p_1+[p_1(0)-\bar p_1]\,e^{-(g+d)t},
\end{equation}
where the stationary fractions are
\begin{equation}
\bar p_0=\frac{d}{g+d}=\frac{1}{1+e^{X}},\qquad
\bar p_1=\frac{g}{g+d}=\frac{1}{1+e^{-X}} .
\label{eq:p}
\end{equation}
Every initial state therefore relaxes to the ratio $\bar p_1/\bar p_0=e^X$ of Eq.~\eqref{eq:X}, with the time constant $1/(g+d)$.

\paragraph{The truncated equation on the same two sizes.}
Put $x=n-m$ and give each size a cell of unit width: $-1/2<x<1/2$ for the smaller and $1/2<x<3/2$ for the larger. The closed links become reflecting ends, with $j=0$ at $x=-1/2$ and at $x=3/2$. In a stationary state $j$ is independent of $x$, so it vanishes throughout. The solution of Eq.~\eqref{eq:fp} with unit integral is then
\begin{equation}
\varphi(x)=\frac{s\,e^{sx}}{e^{3s/2}-e^{-s/2}} .
\end{equation}
Integration over the two cells gives the fractions
\begin{equation}
q_0=\frac{e^{s}-1}{e^{2s}-1}=\frac{1}{1+e^{s}},\qquad
q_1=\frac{1}{1+e^{-s}},\qquad \frac{q_1}{q_0}=e^{s}.
\label{eq:q}
\end{equation}
These are the fractions of Eq.~\eqref{eq:p} with $X$ replaced by $s$. A shift by one atom multiplies $\varphi$ by $e^s$ at every $x$. The same ratio thus results if the point values $\varphi(1)$ and $\varphi(0)$ are compared in place of the cell contents, and moving the ends outward changes the normalisation but not this ratio. The discrepancy belongs to the differential equation and not to the choice of cells or ends.

\paragraph{Why a hyperbolic tangent appears.}
Since $g=B+A/2$ and $d=B-A/2$, the flux of the rate equations can be rewritten, with nothing dropped, as
\begin{equation}
J_n=A\,\frac{f_n+f_{n+1}}{2}-B\,(f_{n+1}-f_n).
\label{eq:mid}
\end{equation}
Setting this to zero in the two-size model shows what $A/B$ measures:
\begin{equation}
s=\frac{\bar p_1-\bar p_0}{(\bar p_0+\bar p_1)/2}=2(\bar p_1-\bar p_0),
\qquad\mbox{whereas}\qquad X=\ln\bar p_1-\ln\bar p_0 .
\end{equation}
The number $s$ is a difference divided by a mean, and the truncated equation uses it as a logarithmic derivative. Because both fractions lie between 0 and 1, $|s|<2$ however large $|X|$ is. The free-energy step $-k_BTs$ that the truncated equation implies is therefore smaller in magnitude than $2k_BT$.

\paragraph{What the small parameter is.}
Insert a profile proportional to $e^{\sigma n}$ into both fluxes, and let $f_c$ be its value at the midpoint of a link. At that link,
\begin{equation}
J=f_c\left[A\cosh\frac{\sigma}{2}-2B\sinh\frac{\sigma}{2}\right],\qquad
j=f_c\,[A-B\sigma].
\end{equation}
The first expression vanishes at $\sigma=X$ and the second at $\sigma=s$. The truncation replaces $\cosh(\sigma/2)$ by 1 and $2\sinh(\sigma/2)$ by $\sigma$, so it is an expansion in the slope. The size $n$ does not occur in the brackets. At fixed $X$, taking larger clusters does not reduce the error.

\paragraph{The leading error is also a bound.}
Define the relative error of the slope as $\varepsilon=(s-X)/X$. The series $\tanh u=u-u^3/3+2u^5/15-\dots$ with $u=X/2$ gives
\begin{equation}
\varepsilon=\frac{2}{X}\tanh\frac{X}{2}-1=-\frac{X^2}{12}+\frac{X^4}{120}-\dots
\label{eq:eps}
\end{equation}
The error is even in $X$, so growth and dissolution at the same $|X|$ share it. The poles of $\tanh(X/2)$ nearest to the origin lie at $X=\pm i\pi$, and the series converges for $|X|<\pi$.

A bound for all real $X$ follows from the derivative $1-\tanh^2u$ of $\tanh u$. For $u>0$ this derivative is below 1, so $\tanh u<u$. The derivative then exceeds $1-u^2$, and integration from 0 gives $\tanh u>u-u^3/3$. Together with the symmetry in $X$, these inequalities yield
\begin{equation}
-\frac{X^2}{12}<\varepsilon<0\qquad(X\neq0).
\label{eq:bound}
\end{equation}
The truncated distribution is thus flatter than that of the rate equations. The condition $|X|\le\sqrt{12\delta}$ guarantees $|\varepsilon|<\delta$; for $\delta=0.01$ it reads $|X|\le 0.346$. In the opposite limit $|X|\to\infty$, the slope $|s|$ tends to 2 and $\varepsilon$ tends to $-1$.

\paragraph{Dissolving clusters in numbers.}
Take $X=-3$ at a temperature of $1000\,^{\circ}\mathrm{C}$, where $k_BT=0.110$~eV. To fix the time scale of the model, assume an attachment rate $g=5\ \mathrm{s}^{-1}$. The model then has $d=100.4\ \mathrm{s}^{-1}$, $A=-95.4\ \mathrm{s}^{-1}$ and $B=52.7\ \mathrm{s}^{-1}$, and its two sizes relax with a time constant of $9.49$~ms. The stationary results follow from Eqs.~\eqref{eq:p} and \eqref{eq:q} and do not depend on the assumed rate.

\begin{center}
\begin{tabular}{lrr}
\hline
 & rate equations & truncated equation\\
\hline
slope & $-3$ & $-1.81$\\
ratio of larger to smaller size & $0.0498$ & $0.164$\\
fraction at size $m$ & $0.953$ & $0.859$\\
fraction at size $m+1$ & $0.0474$ & $0.141$\\
free-energy step (eV) & $0.329$ & $0.199$\\
\hline
\end{tabular}
\end{center}

The truncation makes the population ratio too large by a factor of $3.29$. Its free-energy step has reached $90.5$\% of the ceiling $2k_BT=0.219$~eV. The relative error of the slope is $-39.7$\%. Although this $X$ lies inside the radius of convergence, the first term of Eq.~\eqref{eq:eps} gives $-75$\% and the first two terms give $-7.5$\%, so neither partial sum comes within a third of the closed form. The next table compares the closed form with the leading term at several values of $X$.

\begin{center}
\begin{tabular}{rrrrr}
\hline
$X$ & $s$ & $\varepsilon$ (\%) & $-X^2/12$ (\%) & $e^{s-X}$\\
\hline
$-0.3$ & $-0.298$ & $-0.743$ & $-0.750$ & $1.002$\\
$-1$ & $-0.924$ & $-7.58$ & $-8.33$ & $1.08$\\
$-3$ & $-1.81$ & $-39.7$ & $-75$ & $3.29$\\
$-6$ & $-1.99$ & $-66.8$ & $-300$ & $55.1$\\
\hline
\end{tabular}
\end{center}

\paragraph{From two sizes to many.}
On a closed chain of any length, stationarity forces $J_n=0$ link by link, starting from either end. Each link repeats the two-size model, so $f_{m+k}/f_m$ is $e^{kX}$ for the rate equations and $e^{ks}$ for the truncated equation. If the two distributions are matched at size $m$, their quotient $k$ atoms further on is
\begin{equation}
R_k=e^{k(s-X)},\qquad |\ln R_k|<\frac{k|X|^3}{12},
\end{equation}
where the inequality comes from Eq.~\eqref{eq:bound}. The relative error of the slope is the same for every length, but the error of the population compounds. For $X<0$ the larger clusters are overpopulated; in the example, five steps give $R_5=383$.

The same two exponents govern steady dissolution with a nonzero flux. If the flux has the value $J$ at every size, the stationary solutions of Eqs.~\eqref{eq:rate} and \eqref{eq:fp} are
\begin{equation}
f_n=\frac{J}{A}+Ce^{Xn},\qquad f(n)=\frac{J}{A}+C'e^{sn},
\end{equation}
with constants $C$ and $C'$ fixed by the boundary values. At equal flux the constant parts agree, and the exponential parts differ as in the two-size model.

\paragraph{What ``locally uniform'' leaves out.}
For this comment let the rates depend smoothly on size, and define $X_n=\ln(g_n/d_n)$. The Taylor expansion now acts on the products $gf$ and $df$, and the truncated flux becomes $j=Af-\partial_n(Bf)$. The zero-flux conditions of the two descriptions are
\begin{equation}
\ln\frac{f_{n+1}}{f_n}=X_n-\ln\frac{d_{n+1}}{d_n},\qquad
\partial_n\ln f=2\tanh\frac{X_n}{2}-\partial_n\ln B .
\end{equation}
Local uniformity is the premise that the last term of each equation may be dropped. Under that premise the general slopes are those of the two-size model, evaluated with the local ratio of the rates. Without it, $X_n$ is still the increment of $\ln(d_nf_n)$ and $2\tanh(X_n/2)$ is still the derivative of $\ln(Bf)$.

\paragraph{A finer grid does not help.}
Return to uniform rates, and discretise the flux of Eq.~\eqref{eq:fp} by central differences with a spacing $0<h\le1$:
\begin{equation}
j_h=A\,\frac{f(n)+f(n+h)}{2}-B\,\frac{f(n+h)-f(n)}{h}.
\end{equation}
Zero flux requires $f(n+h)/f(n)=(1+sh/2)/(1-sh/2)$, which is positive because $|s|<2$. The slope on the grid is therefore
\begin{equation}
s_h=\frac{2}{h}\,\mathrm{artanh}\,\frac{sh}{2}
=s\left[1+\frac{(sh)^2}{12}+\frac{(sh)^4}{80}+\dots\right].
\end{equation}
At $h=1$ the grid flux coincides with Eq.~\eqref{eq:mid}, and $s_h=X$: the discretisation error cancels the truncation error. All terms of the series in brackets are positive, so $|s_h|$ falls monotonically to $|s|$ as $h\to0$. In the example $s_h=-1.95$ at $h=1/2$ and $s_h=-1.84$ at $h=1/4$. Refining the grid moves the slope away from that of the rate equations.

\paragraph{The price of restoring the slope.}
Keep the drift $A$ and replace $B$ by the logarithmic mean of the two rates,
\begin{equation}
B_*=\frac{A}{X}=\frac{g-d}{\ln(g/d)},\qquad \frac{B_*}{B}=\frac{s}{X}=1+\varepsilon .
\end{equation}
The zero-flux slope is then $X$, and the cell fractions of Eq.~\eqref{eq:q} become those of Eq.~\eqref{eq:p}. To see what changes, take a normalised distribution far enough from the ends of the uniform range that boundary terms drop out. Summing Eq.~\eqref{eq:rate} by parts gives
\begin{equation}
\partial_t\langle n\rangle=\sum_nJ_n=g-d,\qquad
\partial_t\langle n^2\rangle=\sum_n(2n+1)J_n=2(g-d)\langle n\rangle+g+d .
\end{equation}
The mean size thus changes at the rate $g-d$, and the variance grows at the rate $g+d$. Integrating Eq.~\eqref{eq:fp} by parts gives $A$ and $2B$ for these rates, so the original truncation reproduces both. With $B_*$ the variance of the model grows at $63.6\ \mathrm{s}^{-1}$ instead of $105\ \mathrm{s}^{-1}$, and its relative error is the same $\varepsilon$ that was removed from the slope. Matching the mean and the variance fixes both coefficients and forces the slope $s$, which differs from $X$ by Eq.~\eqref{eq:bound}. For $g\neq d$, no drift--diffusion equation with constant coefficients reproduces the motion of the mean, the growth of the variance and the zero-flux slope together.